# Barrier relief from error correction with scrubbing

## Statement

A magnetic memory holds $M$ words of $n$ bits, check bits included. The code corrects one wrong bit per word. At intervals $t_s$ a scrub reads each word, corrects it and writes all $n$ bits back. The life $T$ contains $N=T/t_s$ intervals. Each begins with a write and ends with a read.

The thermal stability factor is $\Delta=E_b/(k_B\vartheta)$, with barrier $E_b$ and operating temperature $\vartheta$. A bit leaves either of its two states at the rate $r=f_0e^{-\Delta}$. Each write leaves each bit wrong with probability $w$, independently of the other bits and of the bit's earlier state.

Let $F\ll1$ be the allowed probability that any word is ever read with two or more wrong bits. Define the bit error budget per interval

$$q_*=\sqrt{\frac{2F\,t_s}{M\,n(n-1)\,T}} .$$

For $w<q_*$ and $nq_*\ll1$, the required stability factor is, to leading order,

$$\boxed{\;\Delta=\ln\frac{f_0t_s}{q_*-w}=\frac12\ln\frac{M\,n(n-1)f_0^2\,T\,t_s}{2F}-\ln\!\left(1-\frac{w}{q_*}\right)\;}$$

The half-logarithm alone is the requirement for error-free writes, $w=0$. For $w\ge q_*$ no finite barrier meets the budget.

**Further premises.** The temperature is constant, bits flip independently, reading and decoding add no errors, and no writes occur besides the initial one and the scrubs.

## Model system

A small sensor-node memory at 85 °C has $M=$ 8192 words of $n=$ 38 bits. It is scrubbed monthly, taken as every 30 days, for $N=$ 120 intervals. The allowed failure probability is $F=$ 10⁻⁴. The attempt frequency $f_0=$ 10⁹ s$^{-1}$ and the write error probability $w=$ 3 × 10⁻⁷ are assumed parameters. The numerical results below therefore belong to this model.

## Wrong attempt

**This attempt is wrong: it ignores the write errors that the scrub itself introduces.**

1. After a scrub every bit is right. At the next read a bit is wrong with probability $q=f_0t_se^{-\Delta}$.
2. A word contains $n(n-1)/2$ pairs of bits, so it fails in one interval with probability $n(n-1)q^2/2$.
3. Summing over $M$ words and $T/t_s$ intervals gives

$$F=\frac{M\,n(n-1)}{2}\,f_0^2\,T\,t_s\,e^{-2\Delta}.$$

4. Solving for the stability factor gives

$$\Delta_{\text{wrong}}=\frac12\ln\frac{M\,n(n-1)f_0^2\,T\,t_s}{2F}.$$

For the model memory this yields $\Delta_{\text{wrong}}=$ 50.27.

## Symptom

At fixed $\Delta$, the formula in step 3 makes $F$ proportional to $t_s$. Scrubbing ten times as often would lower the failure probability from 10⁻⁴ to 1.00 × 10⁻⁵, and ever more frequent scrubbing would lower it towards zero.

Now suppress thermal flips entirely by letting $\Delta\to\infty$. A write can still leave two bits of a word wrong. To leading order, the probability that this happens somewhere during the life is

$$F_w=\frac{M\,n(n-1)}{2}\,\frac{T}{t_s}\,w^2 .$$

This contribution grows as $1/t_s$. It is 6.22 × 10⁻⁵ for the monthly scrub and 6.22 × 10⁻⁴ for a scrub ten times as frequent. The second value exceeds the whole allowance $F$, although no bit has flipped thermally. The wrong attempt predicts zero in the same limit.

## Faulty line

The fault is in step 1: "After a scrub every bit is right." The scrub ends with a write, so each bit starts the interval wrong with probability $w$. Steps 2 and 3 count pairs and intervals correctly, but they receive a bit error probability that lacks this contribution.

## Mended derivation

**One bit.** For equal rates $r$ in both directions, the probability that a bit is in the opposite state after $t_s$ is

$$p=\frac{1-e^{-2rt_s}}{2}\le rt_s .$$

A bit is wrong at the read if it was written wrongly and kept its state, or was written rightly and changed it:

$$q=w(1-p)+(1-w)p=w+(1-2w)p .$$

For $w\ll1$ and $rt_s\ll1$ this becomes $q\simeq w+f_0t_se^{-\Delta}$. For $w\le\tfrac12$ the approximate expression is also an upper bound on $q$.

**One word.** Two or more wrong bits occur with probability

$$P_2=1-(1-q)^n-nq(1-q)^{n-1}=\frac{n(n-1)}{2}q^2+O(q^3).$$

The union bound over pairs of bits gives $P_2\le n(n-1)q^2/2$.

**The whole life.** A word read with at most one wrong bit is corrected before it is written back. Each interval without an earlier failure therefore begins with the same error distribution, and the failure probability is $1-(1-P_2)^{MN}$. It is at most $MNP_2$ and equals it to leading order when $MNP_2\ll1$. Hence

$$F\simeq\frac{M\,n(n-1)}{2}\,\frac{T}{t_s}\left(w+f_0t_se^{-\Delta}\right)^2 .$$

**The barrier.** Taking the positive square root gives $w+f_0t_se^{-\Delta}=q_*$. Solving for $\Delta$ gives the boxed result. Since each approximation replaced a probability by an upper bound, a memory with this $\Delta$ has a failure probability no greater than $F$.

## Size of the error

The budget is $q_*=$ 3.80 × 10⁻⁷, of which write errors consume the fraction $w/q_*=$ 0.789. The wrong attempt understates the stability factor by

$$\Delta-\Delta_{\text{wrong}}=-\ln\!\left(1-\frac{w}{q_*}\right).$$

A memory built to $\Delta_{\text{wrong}}$ has $f_0t_se^{-\Delta}=q_*$. Its bit error probability is therefore $q_*+w$, and its failure probability is $F(1+w/q_*)^2$.

The relief is measured against the same $Mn$ cells without correction or scrubbing, written once without error and all required to be right at time $T$. For rare flips their failure probability is $Mnf_0Te^{-\Delta_0}$, so $\Delta_0=\ln(Mnf_0T/F)=$ 62.14.

| Quantity | Wrong attempt | Mended result |
|---|---:|---:|
| Required $\Delta$ | 50.27 | 51.83 |
| Barrier $E_b$ at 85 °C, in eV | 1.552 | 1.600 |
| Relief $\Delta_0-\Delta$ | 11.86 | 10.31 |
| Failure probability with write errors | 3.20 × 10⁻⁴ | 10⁻⁴ |

The shortfall is 1.55 in $\Delta$, or 48.0 meV in the barrier. It raises the failure probability to 3.20 times the allowance.

## Consequence for the scrub interval

At fixed $T$, with $t_s$ treated as continuous, $q_*$ is proportional to $\sqrt{t_s}$. Setting the derivative of the boxed $\Delta$ to zero gives

$$\frac1{t_s}=\frac{q_*}{2t_s(q_*-w)},\qquad q_*=2w,\qquad t_{s,\text{opt}}=\frac{2M\,n(n-1)\,T\,w^2}{F}.$$

The required $\Delta$ diverges as $q_*\to w$ from above and as $t_s\to\infty$, so this single stationary point is the minimum. For the model memory it lies at 74.6 days, where $\Delta=$ 51.42. The monthly scrub is more frequent than this optimum, so a moderately longer interval lowers the required barrier.